# Static Interactions Between Charges in Two Polarizable Sheets: a numerical check

```python
"""
Static screening by two identical polarizable sheets a distance d apart.

Result under test, for unit charges and relative to the bare 2*pi/q:
  same sheet : w11 = (1 + s*(1 - x^2)) / ((1 + s)^2 - s^2*x^2)
  other sheet: w12 = x / ((1 + s)^2 - s^2*x^2)
q = in-plane wave number, x = exp(-q*d), s = r0*q, r0 = 2*pi*alpha,
alpha = in-plane polarizability of one sheet (a length).
Long waves: both tend to 1/(1 + 2*r0*q), one sheet of doubled alpha,
if q*d << 1 and r0*d*q^2 << 1.
Lengths in nm, energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import j0, jn_zeros, k0, struve, y0

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def w_same(q, r0, d):
    s, x = r0 * q, np.exp(-q * d)
    return (1 + s * (1 - x**2)) / ((1 + s)**2 - (s * x)**2)


def w_other(q, r0, d):
    s, x = r0 * q, np.exp(-q * d)
    return x / ((1 + s)**2 - (s * x)**2)


def w_linear_system(q, r0, d):
    """Potentials in both sheets, from the coupled equations themselves."""
    s, x = r0 * q, np.exp(-q * d)
    matrix = np.array([[1 + s, s * x], [s * x, 1 + s]])
    return np.linalg.solve(matrix, np.array([1.0, x]))


def poisson(q, h, eps_in, eps_mid, source, out_low=1.0, out_high=1.0):
    """Finite-difference Poisson equation along z, relative to 2*pi/q.

    eps_in: in-plane permittivity at nodes; eps_mid: out-of-plane
    permittivity between nodes; outside the grid the field decays as exp(-q|z|).
    """
    link = eps_mid / h**2
    diagonal = eps_in * q**2
    diagonal[0] *= 0.5
    diagonal[-1] *= 0.5
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += out_low * q / h
    diagonal[-1] += out_high * q / h
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    return solve_banded((1, 1), bands, 2 * q * source)


GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(16)


def q_grid(d):
    top = 40.0 / d
    edges = np.unique(np.concatenate((
        [0.0], np.geomspace(1e-7 * top, top, 200), np.linspace(0, top, 3000))))
    half = np.diff(edges) / 2
    centre = (edges[1:] + edges[:-1]) / 2
    nodes = centre[:, None] + half[:, None] * GAUSS_X
    return nodes.ravel(), (half[:, None] * GAUSS_W).ravel()


def v_single(rho, r0):
    """Single sheet in real space, in 1/nm."""
    return np.pi / (2 * r0) * (struve(0, rho / r0) - y0(rho / r0))


def v_same(rho, r0, d):
    """Single-sheet part plus the quickly decaying effect of the neighbour."""
    q, weight = q_grid(d)
    s, x = r0 * q, np.exp(-q * d)
    neighbour = -s * x**2 / ((1 + s) * ((1 + s)**2 - (s * x)**2))
    return v_single(rho, r0) + np.sum(weight * j0(q * rho) * neighbour)


def v_other(rho, r0, d):
    q, weight = q_grid(d)
    return np.sum(weight * j0(q * rho) * w_other(q, r0, d))


def v_between_zeros(rho, r0, d, sheet):
    """Same integral from the linear system, summed between Bessel zeros."""
    edges = np.concatenate(([0.0], jn_zeros(0, 60) / rho))
    pieces = [quad(lambda q: j0(q * rho) * w_linear_system(q, r0, d)[sheet],
                   a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
              for a, b in zip(edges[:-1], edges[1:])]
    sums = np.cumsum(pieces)
    for _ in range(30):
        sums = (sums[1:] + sums[:-1]) / 2
    return sums[-1]


# Rough parameters in the regime of a suspended MoS2 bilayer
r0, d = 4.0, 0.65
q_list = (0.1, 0.3, 1.0, 3.0)

# ---- Test: Poisson equation with two thin polarizable planes
half_index = 65
h = d / (2 * half_index)
index = np.arange(-6 * half_index, 6 * half_index + 1)
mid = (index[1:] + index[:-1]) / 2
low, high = [int(np.where(index == k)[0][0]) for k in (-half_index, half_index)]
sheet_eps = np.ones(len(index))
sheet_eps[[low, high]] += 2 * r0 / h
point_source = np.zeros(len(index))
point_source[low] = 1 / h
vacuum_mid = np.ones(len(mid))
worst_poisson = 0.0
for q in q_list:
    field = poisson(q, h, sheet_eps, vacuum_mid, point_source)
    worst_poisson = max(worst_poisson,
                        abs(field[low] / w_same(q, r0, d) - 1),
                        abs(field[high] / w_other(q, r0, d) - 1))
assert worst_poisson < 1e-3

# ---- Test: explicit reflections between the sheets
for q in q_list:
    s, x = r0 * q, np.exp(-q * d)
    answer = -s / (1 + s)
    charge = [1 + answer, 0.0]
    moving, target = charge[0], 1
    for bounce in range(400):
        moving = answer * x * moving
        charge[target] += moving
        target = 1 - target
    assert abs(charge[0] + x * charge[1] - w_same(q, r0, d)) < 1e-10
    assert abs(charge[1] + x * charge[0] - w_other(q, r0, d)) < 1e-10


# ---- Test: plain series in alpha converges only for s*(1 + x) < 1
def plain_series(q, orders):
    s, x = r0 * q, np.exp(-q * d)
    coupling = np.array([[1.0, x], [x, 1.0]])
    term = np.array([1.0, 0.0])
    total = term.copy()
    for _ in range(orders):
        term = -s * coupling @ term
        total += term
    return coupling @ total, np.abs(term).max()


series_value, last_term = plain_series(0.08, 200)
assert abs(series_value[0] - w_same(0.08, r0, d)) < 1e-8
assert abs(series_value[1] - w_other(0.08, r0, d)) < 1e-8
assert plain_series(0.20, 200)[1] > 1e6

# ---- Test: small-q expansion of the symbolic solution
Q, R, D = sp.symbols("q r0 d", positive=True)
X = sp.exp(-Q * D)
symbolic = sp.Matrix([[1 + R * Q, R * Q * X],
                      [R * Q * X, 1 + R * Q]]).LUsolve(sp.Matrix([1, X]))
expected = (1 - 2 * R * Q + (4 * R**2 + 2 * R * D) * Q**2,
            1 - (2 * R + D) * Q
            + (4 * R**2 + 2 * R * D + D**2 / 2) * Q**2)
for solution, wanted in zip(symbolic, expected):
    expansion = sp.series(sp.together(solution), Q, 0, 3).removeO()
    assert sp.simplify(sp.expand(expansion - wanted)) == 0

# ---- Test: both long-wave conditions are needed (strongly polarizable pair)
R_BIG, D_BIG = 1e4, 1.0
q_good, q_bad = 0.001, 0.02
for value in w_linear_system(q_good, R_BIG, D_BIG):
    assert abs(value * (1 + 2 * R_BIG * q_good) - 1) < 0.02
same_bad, other_bad = w_linear_system(q_bad, R_BIG, D_BIG)
assert same_bad * (1 + 2 * R_BIG * q_bad) > 1.5
assert other_bad * (1 + 2 * R_BIG * q_bad) < 0.5
estimate = 1 + q_bad * D_BIG + 2 * R_BIG * D_BIG * q_bad**2
assert abs(same_bad / other_bad / estimate - 1) < 0.03

# ---- Test: short waves give back one sheet, and an exponential for the other
q_short = 8 / d
same_short, other_short = w_linear_system(q_short, r0, d)
assert abs(same_short * (1 + r0 * q_short) - 1) < 1e-5
assert abs(other_short * np.exp(8) * (1 + r0 * q_short)**2 - 1) < 1e-5

# ---- Tests in real space
for rho in (0.5, 2.0, 20.0):
    images = quad(lambda t: np.exp(-t) / np.hypot(rho, r0 * t), 0, 50,
                  epsabs=1e-12, limit=300)[0]
    assert abs(images / v_single(rho, r0) - 1) < 1e-7
assert abs(v_between_zeros(2.0, r0, d, 0) / v_same(2.0, r0, d) - 1) < 1e-6
assert abs(v_between_zeros(2.0, r0, d, 1) / v_other(2.0, r0, d) - 1) < 1e-6
far = 400.0
tail_same = far**3 * (1 / far - v_same(far, r0, d))
tail_gap = far**3 * (v_same(far, r0, d) - v_other(far, r0, d))
assert abs(tail_same / (4 * r0**2 + 2 * r0 * d) - 1) < 0.01
assert abs(tail_gap / (d**2 / 2) - 1) < 0.01
length_big = np.sqrt(R_BIG * D_BIG)
gap_big = v_same(length_big, R_BIG, D_BIG) - v_other(length_big, R_BIG, D_BIG)
assert abs(gap_big * R_BIG / k0(1.0) - 1) < 0.01

# ---- Neglected: thickness and out-of-plane response, by two touching slabs
eps_plane, eps_normal, eps_oxide = 1 + 2 * r0 / d, 6.0, 3.9


def layer_profile(centre):
    distance = np.abs(index - centre)
    return ((distance < half_index) + 0.5 * (distance == half_index)) / d


layer_low, layer_high = layer_profile(-half_index), layer_profile(half_index)
filling = d * (layer_low + layer_high)
slab_mid = np.where(np.abs(mid) < 2 * half_index, eps_normal, 1.0)


def slab_pair(q, permittivity):
    field = poisson(q, h, 1 + (permittivity - 1) * filling, slab_mid, layer_low)
    return h * np.sum(layer_low * field), h * np.sum(layer_high * field)


# Slab and sheet must share the same first-order screening at long waves
q_tiny = 1e-3
slope = (slab_pair(q_tiny, 1.0)[0] - slab_pair(q_tiny, eps_plane)[0]) / q_tiny
assert abs(slope / (2 * r0) - 1) < 0.02

# ---- Neglected: oxide half-space d/2 below the lower sheet, vacuum between
oxide = (index < -2 * half_index) + 0.5 * (index == -2 * half_index)
oxide_mid = np.where(mid < -2 * half_index, eps_oxide, 1.0)


def on_oxide(q):
    field = poisson(q, h, sheet_eps + (eps_oxide - 1) * oxide, oxide_mid,
                    point_source, out_low=eps_oxide)
    return field[low], field[high]


# ---- Neglected: free carriers at 300 K (four spin-valley states, mass 0.5)
temperature, mass, degeneracy, density_cm2 = 300.0, 0.5, 4, 1e12
kT = const.k * temperature / const.e
states = (degeneracy * mass * const.m_e / (2 * np.pi * const.hbar**2)
          * const.e * 1e-18)                               # 1/(eV nm^2)
density = density_cm2 * 1e-14                              # 1/nm^2
compressibility = states * (1 - np.exp(-density / (states * kT)))
q_carrier = 2 * np.pi * COULOMB * compressibility
q_crossing = np.sqrt(q_carrier / r0)
density_limit = 0.1 * r0 * 0.1**2 * kT / (2 * np.pi * COULOMB) * 1e14
gap_energy, lattice = 2.0, 0.32
thermal_density = states * kT * np.exp(-gap_energy / (2 * kT)) * 1e14

# ---- Neglected: fall of alpha at short waves; strength of the field
grid, weights = q_grid(d)
soft_r0 = r0 / (1 + (grid * lattice)**2)
contact = COULOMB * v_other(0.0, r0, d)
contact_soft = COULOMB * np.sum(weights * w_other(grid, soft_r0, d))
radii = np.linspace(0.0, 3.0, 121)
profile = COULOMB * np.array([v_other(r, r0, d) for r in radii])
peak_field = 10 * np.max(-np.gradient(profile, radii))     # MV/cm

# ---- Printed results
print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"r0 = {r0:.2f} nm, d = {d:.2f} nm, alpha = {r0/(2*np.pi):.4f} nm")
print(f"layer-merging length sqrt(r0 d) = {np.sqrt(r0*d):.3f} nm")
print(f"Poisson check, largest relative error = {worst_poisson:.1e}")
print("Screening factors relative to 2 pi/q (q in 1/nm):")
print("q, same, other, one sheet, doubled sheet, round-trip factor")
for q in q_list:
    trip = (r0 * q * np.exp(-q * d) / (1 + r0 * q))**2
    print(f"{q:.1f}  {w_same(q, r0, d):.5f}  {w_other(q, r0, d):.5f}  "
          f"{1/(1+r0*q):.5f}  {1/(1+2*r0*q):.5f}  {trip:.5f}")
print("Interaction energies in eV (rho in nm):")
print("rho, bare same, one sheet, same, other, doubled, other no round trip")
for rho in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 50.0):
    no_trip = np.sum(weights * j0(grid * rho) * np.exp(-grid * d)
                     / (1 + r0 * grid)**2)
    row = [1 / rho, v_single(rho, r0), v_same(rho, r0, d),
           v_other(rho, r0, d), v_single(rho, 2 * r0), no_trip]
    print(f"{rho:4.1f}  " + "  ".join(f"{COULOMB*v:.5f}" for v in row))
print("Same minus other, in meV: rho in nm, full, K0 estimate")
for rho in (1.0, 2.0, 5.0):
    full = v_same(rho, r0, d) - v_other(rho, r0, d)
    print(f"{rho:.1f}  {1e3*COULOMB*full:.2f}  "
          f"{1e3*COULOMB*k0(rho/np.sqrt(r0*d))/r0:.2f}")
print(f"other sheet at rho = 0: {contact:.4f} eV, bare {COULOMB/d:.4f} eV")
print(f"1/rho^3 coefficient, same sheet, at 400 nm = {tail_same:.2f} nm^2")
print(f"  formula {4*r0**2+2*r0*d:.2f}, doubled sheet {4*r0**2:.2f} nm^2")
print(f"Strong pair r0 = {R_BIG:.0f} nm, d = {D_BIG:.0f} nm, ratio to doubled:")
for q in (q_good, q_bad):
    a, b = w_linear_system(q, R_BIG, D_BIG) * (1 + 2 * R_BIG * q)
    print(f"  q = {q:.3f} 1/nm: same {a:.4f}, other {b:.4f}")
print("Neglected effects:")
print(f"slab permittivities: in-plane {eps_plane:.2f}, normal {eps_normal:.1f}")
for q in (0.1, 1.0):
    base = np.array([w_same(q, r0, d), w_other(q, r0, d)])
    a, b = 100 * (np.array(slab_pair(q, eps_plane)) / base - 1)
    print(f"  slabs, q = {q:.1f} 1/nm: same {a:+.1f} %, other {b:+.1f} %")
    a, b = 100 * (np.array(on_oxide(q)) / base - 1)
    print(f"  oxide {eps_oxide}, q = {q:.1f} 1/nm: "
          f"same {a:+.1f} %, other {b:+.1f} %")
print(f"carriers {density_cm2:.0e} cm^-2 per layer, mass {mass}, "
      f"{temperature:.0f} K, kT = {kT:.4f} eV")
print(f"  carrier screening wave number = {q_carrier:.2f} 1/nm")
print(f"  local carrier response outweighs alpha below q = {q_crossing:.2f} 1/nm")
print(f"  density for 10 % of alpha term at 0.1 1/nm: {density_limit:.1e} cm^-2")
print(f"thermal carriers, gap {gap_energy:.1f} eV: {thermal_density:.1e} cm^-2")
print(f"alpha falling over {lattice} nm: other at rho = 0 "
      f"{contact_soft:.4f} eV ({100*(contact_soft/contact-1):+.1f} %)")
print(f"peak in-plane field in other sheet = {peak_field:.2f} MV/cm")
print(f"field scale gap/(e lattice) = {10*gap_energy/lattice:.1f} MV/cm")
print("no test failed")
```

Printed output:

```
e^2/(4 pi eps0) = 1.43996 eV nm
r0 = 4.00 nm, d = 0.65 nm, alpha = 0.6366 nm
layer-merging length sqrt(r0 d) = 1.612 nm
Poisson check, largest relative error = 4.3e-05
Screening factors relative to 2 pi/q (q in 1/nm):
q, same, other, one sheet, doubled sheet, round-trip factor
0.1  0.57640  0.51501  0.71429  0.55556  0.07168
0.3  0.35900  0.21289  0.45455  0.29412  0.20144
1.0  0.18944  0.02529  0.20000  0.11111  0.17442
3.0  0.07681  0.00086  0.07692  0.04000  0.01725
Interaction energies in eV (rho in nm):
rho, bare same, one sheet, same, other, doubled, other no round trip
 0.5  2.87993  0.83075  0.73865  0.29447  0.53048  0.25931
 1.0  1.43996  0.61615  0.52839  0.28227  0.41537  0.24882
 2.0  0.71998  0.42641  0.35122  0.25215  0.30808  0.22404
 5.0  0.28799  0.23058  0.18921  0.17758  0.18616  0.16495
10.0  0.14400  0.13113  0.11453  0.11378  0.11529  0.11113
20.0  0.07200  0.06972  0.06524  0.06519  0.06556  0.06533
50.0  0.02880  0.02862  0.02813  0.02813  0.02818  0.02823
Same minus other, in meV: rho in nm, full, K0 estimate
1.0  246.13  270.65
2.0  99.07  108.54
5.0  11.63  11.13
other sheet at rho = 0: 0.2997 eV, bare 2.2153 eV
1/rho^3 coefficient, same sheet, at 400 nm = 68.93 nm^2
  formula 69.20, doubled sheet 64.00 nm^2
Strong pair r0 = 10000 nm, d = 1 nm, ratio to doubled:
  q = 0.001 1/nm: same 1.0104, other 0.9896
  q = 0.020 1/nm: same 1.8004, other 0.1996
Neglected effects:
slab permittivities: in-plane 13.31, normal 6.0
  slabs, q = 0.1 1/nm: same -6.2 %, other +3.6 %
  oxide 3.9, q = 0.1 1/nm: same -41.8 %, other -41.8 %
  slabs, q = 1.0 1/nm: same -32.0 %, other +212.6 %
  oxide 3.9, q = 1.0 1/nm: same -7.8 %, other -7.8 %
carriers 1e+12 cm^-2 per layer, mass 0.5, 300 K, kT = 0.0259 eV
  carrier screening wave number = 3.34 1/nm
  local carrier response outweighs alpha below q = 0.91 1/nm
  density for 10 % of alpha term at 0.1 1/nm: 1.1e+09 cm^-2
thermal carriers, gap 2.0 eV: 1.7e-04 cm^-2
alpha falling over 0.32 nm: other at rho = 0 0.3178 eV (+6.1 %)
peak in-plane field in other sheet = 0.31 MV/cm
field scale gap/(e lattice) = 62.5 MV/cm
no test failed
```
